# The lifetime of the 2p level in hydrogen and hydrogenic ions: a numerical check

```python
# Result under test: spontaneous 2p -> 1s decay of a hydrogenic atom (Schroedinger-Coulomb,
# electric dipole, lowest order):
#   <1s|z|2p0> = 128 sqrt(2)/243 * a/Z,  a = a0 m/mu,  omega = (3/8) Z^2 alpha^2 mu c^2/hbar,
#   A = q^2 e^2 omega^3 |<r>|^2/(3 pi eps0 hbar c^3) = (2/3)^8 alpha^5 Z^4 q^2 mu c^2/hbar, tau = 1/A.
# Z nuclear charge number, M nuclear mass, m electron mass, mu reduced mass, q = (M+Zm)/(M+m).
from functools import lru_cache
import numpy as np
import sympy as sp
import scipy.constants as sc
from scipy.linalg import eigh_tridiagonal

# ---- dipole operator and A.p coupling in centre-of-mass and relative variables
me_, M_, Z = sp.symbols('m M Z', positive=True)
re_, rn_, Rc, rel = sp.symbols('re rn R rel')
sol = sp.solve([re_ - rn_ - rel, (me_*re_ + M_*rn_)/(me_ + M_) - Rc], [re_, rn_])
q_sym = (M_ + Z*me_)/(M_ + me_)
assert sp.simplify((-re_ + Z*rn_).subs(sol) - ((Z - 1)*Rc - q_sym*rel)) == 0
assert sp.simplify(1/me_ + Z/M_ - q_sym*(me_ + M_)/(me_*M_)) == 0

# ---- exact three-dimensional integrals, units hbar = mu = a = 1
x, y, z, th, ph = sp.symbols('x y z th ph', real=True)
r = sp.symbols('r', positive=True)
xyz = (x, y, z)
sph = {x: r*sp.sin(th)*sp.cos(ph), y: r*sp.sin(th)*sp.sin(ph), z: r*sp.cos(th)}
def grad(f, v):
    return sp.diff(f, v) + v/r*sp.diff(f, r)
@lru_cache(None)
def one_d(f, v, hi):
    return sp.integrate(f, (v, 0, hi))
def space(expr):
    total = 0
    for term in sp.Add.make_args(sp.expand(expr.subs(sph)*r**2*sp.sin(th))):
        rest, fp = term.as_independent(ph, as_Add=False)
        ip = one_d(fp, ph, 2*sp.pi)
        if ip == 0:
            continue
        rest, ft = rest.as_independent(th, as_Add=False)
        coef, fr = rest.as_independent(r, as_Add=False)
        total += coef*ip*one_d(ft, th, sp.pi)*one_d(fr, r, sp.oo)
    return sp.simplify(total)

s1 = sp.sqrt(Z**3/sp.pi)*sp.exp(-Z*r)
pf = sp.sqrt(Z**5/(32*sp.pi))*sp.exp(-Z*r/2)
p2 = [-(x + sp.I*y)/sp.sqrt(2)*pf, z*pf, (x - sp.I*y)/sp.sqrt(2)*pf]   # m = +1, 0, -1
for psi, energy in [(s1, -Z**2/2)] + [(p, -Z**2/8) for p in p2]:
    assert sp.simplify(space(psi.subs(sp.I, -sp.I)*psi) - 1) == 0
    res = -sum(grad(grad(psi, v), v) for v in xyz)/2 - Z/r*psi - energy*psi
    for px, py, pz in [(0.3, -0.5, 0.8), (1.1, 0.2, -2.0)]:
        pt = {x: px, y: py, z: pz, r: (px*px + py*py + pz*pz)**0.5, Z: 1.7}
        assert abs(complex(res.subs(pt).evalf())) < 1e-12
D = sp.Matrix(3, 3, lambda i, j: space(s1*xyz[i]*p2[j]))          # <1s|x_i|2p m>
G = sp.Matrix(3, 3, lambda i, j: space(s1*grad(p2[j], xyz[i])))   # <1s|d/dx_i|2p m>
assert sp.simplify(D[2, 1] - 128*sp.sqrt(2)/(243*Z)) == 0
assert (D.H*D - sp.Rational(2**15, 3**10)/Z**2*sp.eye(3)).applyfunc(sp.simplify) == sp.zeros(3)
assert (G - 3*Z**2/8*D).applyfunc(sp.simplify) == sp.zeros(3)     # velocity form = length form
assert sp.simplify(space(sum(grad(s1, v)**2 for v in xyz)) - Z**2) == 0   # <p^2> in 1s
z12 = float(D[2, 1].subs(Z, 1))

# ---- radial equation diagonalized on the same two grids for every Z and mass (atomic units)
def radial(Zn, mass, h):
    rr = h*np.arange(1, int(round(60/h)))
    out = []
    for l in (0, 1):
        diag = 1/(mass*h*h) + l*(l + 1)/(2*mass*rr**2) - Zn/rr
        off = np.full(rr.size - 1, -0.5/(mass*h*h))
        w, v = eigh_tridiagonal(diag, off, select='i', select_range=(0, 0))
        out.append((w[0], v[:, 0]))
    return np.array([out[1][0] - out[0][0], abs(np.sum(out[0][1]*out[1][1]*rr))])
def radial_extrap(Zn, mass):      # Richardson step removes the h^2 error
    return (4*radial(Zn, mass, 0.002) - radial(Zn, mass, 0.004))/3
Zs = np.array([1, 2, 3, 6])
num = np.array([radial_extrap(Zn, 1.0) for Zn in Zs])
rate_num = 4/3*num[:, 0]**3*num[:, 1]**2/3        # A in units alpha^3 E_h/hbar
assert np.allclose(num[:, 0], 3*Zs**2/8, rtol=1e-5)
assert np.allclose(num[:, 1], 128*np.sqrt(6)/(243*Zs), rtol=1e-5)
assert np.allclose(rate_num, (2/3)**8*Zs**4, rtol=3e-5)
expo = [np.polyfit(np.log(Zs), np.log(v), 1)[0] for v in (num[:, 0], num[:, 1], 1/rate_num)]
assert np.allclose(expo, [2, -1, -4], atol=1e-4)
w7, R7 = radial_extrap(1, 0.7)
mass_ratio = (4/9*w7**3*R7**2)/rate_num[0]
assert abs(mass_ratio - 0.7) < 1e-5

# ---- SI rates
m, hbar, c, e, al, eps0 = sc.m_e, sc.hbar, sc.c, sc.e, sc.alpha, sc.epsilon_0
a0, Eh = sc.value('Bohr radius'), sc.value('Hartree energy')
def atom(Zn, M):
    f = 1.0 if M is None else M/(M + m)
    q = 1.0 if M is None else (M + Zn*m)/(M + m)
    w = 3/8*Zn**2*f*Eh/hbar
    zel = z12*a0/(f*Zn)
    A = (q*e*zel)**2*w**3/(3*np.pi*eps0*hbar*c**3)
    assert abs(A/((2/3)**8*al**5*Zn**4*q*q*f*m*c*c/hbar) - 1) < 1e-7   # rounding of constants
    return f, q, w, zel, A
fH, qH, wH, zH, AH = atom(1, sc.m_p)
assert round(1e9/AH, 1) == 1.6

# ---- golden rule as an explicit sum over box modes and polarizations, A.p coupling
n0, sig = 30.0, 1.5
ax = np.arange(-42, 43)
n = np.stack(np.meshgrid(ax, ax, ax, indexing='ij'), -1).reshape(-1, 3).astype(float)
n = n[np.abs(np.linalg.norm(n, axis=1) - n0) < 8*sig]
nn = np.linalg.norm(n, axis=1)
e1 = np.cross(n, [np.sqrt(2), np.pi, 1.0]); e1 /= np.linalg.norm(e1, axis=1)[:, None]
e2 = np.cross(n/nn[:, None], e1)
L = 2*np.pi*c*n0/wH
dw = 2*np.pi*c/L
delta = np.exp(-(nn - n0)**2/(2*sig**2))/(np.sqrt(2*np.pi)*sig*dw)
box = []
for j in range(3):
    pv = -1j*hbar*fH/a0*np.array([complex(G[i, j].subs(Z, 1).evalf()) for i in range(3)])
    g2 = (e*qH/(fH*m))**2*hbar/(2*eps0*L**3*nn*dw)*(abs(e1 @ pv)**2 + abs(e2 @ pv)**2)
    box.append(2*np.pi/hbar**2*np.sum(g2*delta))
assert np.allclose(box, AH, rtol=1e-6)

# ---- exponential decay: one level coupled to an equally spaced band, exact evolution
g, gap = 0.125, 0.1
H = np.diag(np.r_[0.0, gap*np.arange(-600, 601)]); H[0, 1:] = g; H[1:, 0] = g
E, V = np.linalg.eigh(H)
ts = np.linspace(1, 4, 13)
logP = np.log(abs(np.exp(-1j*np.outer(ts, E)) @ V[0]**2)**2)
fit = np.polyfit(ts, logP, 1)
golden = 2*np.pi*g*g/gap
assert abs(-fit[0]/golden - 1) < 1e-2      # finite half-width W = 60 shifts it by rate/(pi W)
assert np.max(abs(logP - np.polyval(fit, ts))) < 5e-3

# ---- retardation: <1s|exp(-ikz) d/dx|2p_x> by quadrature, Z = 1, b = 3/2
fun = sp.lambdify((x, y, z, r), (s1*grad(x*pf, x)).subs(Z, 1), 'numpy')
t, wt = np.polynomial.legendre.leggauss(200); u, wu = np.polynomial.legendre.leggauss(80)
Rg, Ug, Pg = np.meshgrid(15*(t + 1), u, np.arange(8)*np.pi/4, indexing='ij')
Sg = np.sqrt(1 - Ug**2)
W = (15*wt)[:, None, None]*wu[None, :, None]*np.pi/4*Rg**2
F = W*fun(Rg*Sg*np.cos(Pg), Rg*Sg*np.sin(Pg), Rg*Ug, Rg)
def amp(k):
    return np.sum(F*np.cos(k*Rg*Ug))
assert abs(amp(0.0) - 3/8*z12) < 1e-9
for k in (0.3, 1.2):
    assert abs(amp(k)/amp(0.0) - (1 + (k/1.5)**2)**-2) < 1e-8

# ---- output
print(f"alpha = {al:.9e}; a0 = {a0:.6e} m; E_h = {Eh/e:.5f} eV")
print(f"alpha^5 m c^2/hbar = {al**5*m*c*c/hbar:.5e} 1/s; (2/3)^8 = {(2/3)**8:.6f}")
print(f"radial integral, Z=1 (grid) = {num[0, 1]:.5f} a")
print(f"<1s|z|2p0>, Z=1 = {z12:.5f} a; squared = {z12**2:.5f} a^2")
print(f"<1s|d/dz|2p0>, Z=1 = {float(G[2, 1].subs(Z, 1)):.5f} 1/a")
for Zn, row, A in zip(Zs, num, rate_num):
    print(f"grid Z={Zn}: omega = {row[0]:.5f} E_h/hbar, radial = {row[1]:.5f} a0, A = {A:.5f} alpha^3 E_h/hbar")
print(f"fitted Z exponents: omega {expo[0]:.4f}, dipole {expo[1]:.4f}, tau {expo[2]:.4f}")
print(f"grid rate ratio A(mu=0.7 m)/A(mu=m) = {mass_ratio:.5f}")
print(f"box mode sum for H ({nn.size} k vectors), m=+1,0,-1: " + ", ".join(f"{b:.5e}" for b in box) + " 1/s")
print(f"band model (g={g}, spacing={gap}): fitted rate = {-fit[0]:.4f}, golden rule = {golden:.4f}")
print(f"retarded amplitude ratio at k/b=0.8: quadrature {amp(1.2)/amp(0.0):.6f}, formula {(1 + 0.8**2)**-2:.6f}")
taus = {}
for name, Zn, M in [('H', 1, sc.m_p), ('D', 1, sc.value('deuteron mass')), ('He+', 2, sc.value('alpha particle mass'))]:
    f, q, w, zel, A = atom(Zn, M)
    taus[name] = 1/A
    print(f"{name}: M/m = {M/m:.2f}, mu/m = {f:.6f}, q = {q:.6f}")
    print(f"{name}: hbar omega = {hbar*w/e:.4f} eV, omega = {w:.5e} 1/s, wavelength = {2e9*np.pi*c/w:.3f} nm")
    print(f"{name}: <z> = {zel:.5e} m, dipole = {q*e*zel:.5e} C m, k a/Z = {w/c*a0/(f*Zn):.4e}")
    print(f"{name}: A = {A:.5e} 1/s, tau = {1e9/A:.5f} ns, A/2pi = {A/2e6/np.pi:.2f} MHz")
    print(f"{name}: recoil hbar omega/(2 M c^2) = {hbar*w/(2*M*c*c):.2e}")
print(f"tau(H)/tau(He+) = {taus['H']/taus['He+']:.4f}; pure Z^4 = {2**4}")
for Zn in (1, 2, 3, 6, 10):
    A = atom(Zn, None)[4]
    print(f"M=inf Z={Zn}: A = {A:.4e} 1/s, tau = {1e12/A:.4f} ps, tau Z^4 = {1e9*Zn**4/A:.5f} ns")
    print(f"M=inf Z={Zn}: (Z alpha)^2 = {(Zn*al)**2:.3e}, retardation factor = {(1 + (Zn*al/4)**2)**-4:.6f}")
print("PASS")
```

Printed output:

```
alpha = 7.297352564e-03; a0 = 5.291772e-11 m; E_h = 27.21139 eV
alpha^5 m c^2/hbar = 1.60650e+10 1/s; (2/3)^8 = 0.039018
radial integral, Z=1 (grid) = 1.29027 a
<1s|z|2p0>, Z=1 = 0.74494 a; squared = 0.55493 a^2
<1s|d/dz|2p0>, Z=1 = 0.27935 1/a
grid Z=1: omega = 0.37500 E_h/hbar, radial = 1.29027 a0, A = 0.03902 alpha^3 E_h/hbar
grid Z=2: omega = 1.50000 E_h/hbar, radial = 0.64513 a0, A = 0.62430 alpha^3 E_h/hbar
grid Z=3: omega = 3.37500 E_h/hbar, radial = 0.43009 a0, A = 3.16049 alpha^3 E_h/hbar
grid Z=6: omega = 13.50000 E_h/hbar, radial = 0.21504 a0, A = 50.56790 alpha^3 E_h/hbar
fitted Z exponents: omega 2.0000, dipole -1.0000, tau -4.0000
grid rate ratio A(mu=0.7 m)/A(mu=m) = 0.70000
box mode sum for H (285502 k vectors), m=+1,0,-1: 6.26490e+08, 6.26490e+08, 6.26490e+08 1/s
band model (g=0.125, spacing=0.1): fitted rate = 0.9868, golden rule = 0.9817
retarded amplitude ratio at k/b=0.8: quadrature 0.371802, formula 0.371802
H: M/m = 1836.15, mu/m = 0.999456, q = 1.000000
H: hbar omega = 10.1987 eV, omega = 1.54946e+16 1/s, wavelength = 121.568 nm
H: <z> = 3.94418e-11 m, dipole = 6.31927e-30 C m, k a/Z = 2.7365e-03
H: A = 6.26490e+08 1/s, tau = 1.59619 ns, A/2pi = 99.71 MHz
H: recoil hbar omega/(2 M c^2) = 5.43e-09
D: M/m = 3670.48, mu/m = 0.999728, q = 1.000000
D: hbar omega = 10.2015 eV, omega = 1.54988e+16 1/s, wavelength = 121.535 nm
D: <z> = 3.94310e-11 m, dipole = 6.31755e-30 C m, k a/Z = 2.7365e-03
D: A = 6.26661e+08 1/s, tau = 1.59576 ns, A/2pi = 99.74 MHz
D: recoil hbar omega/(2 M c^2) = 2.72e-09
He+: M/m = 7294.30, mu/m = 0.999863, q = 1.000137
He+: hbar omega = 40.8115 eV, omega = 6.20036e+16 1/s, wavelength = 30.380 nm
He+: <z> = 1.97128e-11 m, dipole = 3.15878e-30 C m, k a/Z = 5.4730e-03
He+: A = 1.00307e+10 1/s, tau = 0.09969 ns, A/2pi = 1596.43 MHz
He+: recoil hbar omega/(2 M c^2) = 5.47e-09
tau(H)/tau(He+) = 16.0109; pure Z^4 = 16
M=inf Z=1: A = 6.2683e+08 1/s, tau = 1595.3251 ps, tau Z^4 = 1.59533 ns
M=inf Z=1: (Z alpha)^2 = 5.325e-05, retardation factor = 0.999987
M=inf Z=2: A = 1.0029e+10 1/s, tau = 99.7078 ps, tau Z^4 = 1.59533 ns
M=inf Z=2: (Z alpha)^2 = 2.130e-04, retardation factor = 0.999947
M=inf Z=3: A = 5.0773e+10 1/s, tau = 19.6954 ps, tau Z^4 = 1.59533 ns
M=inf Z=3: (Z alpha)^2 = 4.793e-04, retardation factor = 0.999880
M=inf Z=6: A = 8.1237e+11 1/s, tau = 1.2310 ps, tau Z^4 = 1.59533 ns
M=inf Z=6: (Z alpha)^2 = 1.917e-03, retardation factor = 0.999521
M=inf Z=10: A = 6.2683e+12 1/s, tau = 0.1595 ps, tau Z^4 = 1.59533 ns
M=inf Z=10: (Z alpha)^2 = 5.325e-03, retardation factor = 0.998670
PASS
```
